\section*{The ultrasoft energy functional and the screened coefficients $D_{ij}$}

\subsection*{Statement}

Hartree atomic units are used, and every potential is the potential energy of an electron. The system is finite, its ions are fixed, and its spin-unpolarised orbitals $\phi_k$ have fixed occupations $0<f_k\le 2$. The ion $I$ at $\mathbf R_I$ carries real projectors $\beta_i^I$, real symmetric bare coefficients $D_{ij}^{0,I}$ and real symmetric augmentation functions $Q_{ij}^I(\mathbf r)=Q_{ij}(\mathbf r-\mathbf R_I)$ with integrals $q_{ij}^I$. These quantities and the local potential $V_{\rm loc}$ are independent of the orbitals. The channel occupations and the electron density are
\begin{equation}\label{eq:rho}
\rho_{ij}^I=\sum_k f_k\langle\phi_k|\beta_i^I\rangle\langle\beta_j^I|\phi_k\rangle ,
\end{equation}
\begin{equation}\label{eq:n}
n=\tilde n+n_{\rm aug},\qquad \tilde n=\sum_k f_k|\phi_k|^2,\qquad n_{\rm aug}=\sum_{I,ij}\rho_{ij}^I Q_{ij}^I .
\end{equation}
The overlap operator $S$, taken to be positive definite, defines the constraint
\begin{equation}\label{eq:S}
\langle\phi_l|S|\phi_k\rangle=\delta_{lk},\qquad S=1+\sum_{I,ij}q_{ij}^I|\beta_i^I\rangle\langle\beta_j^I| ,
\end{equation}
so that $\int n\,\mathrm d^3r=\sum_k f_k=N$. With $T=-\tfrac12\nabla^2$ and $T_s=\sum_k f_k\langle\phi_k|T|\phi_k\rangle$, the electronic energy is
\begin{equation}\label{eq:E}
E=T_s+\sum_{I,ij}D_{ij}^{0,I}\rho_{ij}^I+F[n],\qquad
F[n]=\int V_{\rm loc}\,n\,\mathrm d^3r+E_H[n]+E_{xc}[n].
\end{equation}
Here $E_H=\tfrac12(n|n)$, where $(n_1|n_2)$ is the Coulomb integral of two densities. The functional $E_{xc}=\int e_{xc}(n)\,\mathrm d^3r$ is local, with $n>0$ and $e_{xc}$ twice differentiable, and $V_{xc}=e_{xc}'(n)$.

\textbf{Result.} At a stationary point of \eqref{eq:E} under \eqref{eq:S}, and thus at a minimum, the orbitals can be chosen to satisfy
\begin{equation}\label{eq:H}
H\phi_k=\varepsilon_k S\phi_k,\qquad H=T+V_{\rm eff}+\sum_{I,ij}D_{ij}^I|\beta_i^I\rangle\langle\beta_j^I| ,
\end{equation}
where $V_{\rm eff}=V_{\rm loc}+V_H+V_{xc}$ and the screened coefficients are
\begin{equation}\label{eq:D}
D_{ij}^I=D_{ij}^{0,I}+d_{ij}^I,\qquad d_{ij}^I=\int V_{\rm eff}(\mathbf r)\,Q_{ij}(\mathbf r-\mathbf R_I)\,\mathrm d^3r .
\end{equation}
The bare $D^0$ belongs in the energy \eqref{eq:E} and the screened $D$ in the Hamiltonian \eqref{eq:H}. Putting $D$ into \eqref{eq:E} adds the spurious energy $\int V_{\rm eff}\,n_{\rm aug}\,\mathrm d^3r$.

\subsection*{A wrong attempt}

\textbf{The following attempt is wrong}; its results carry a cross. It argues that, since the nonlocal operator in $H$ contains $D$, the nonlocal energy is the expectation value of that operator:
\begin{equation}\label{eq:Ex}
E^\times=T_s+\sum_{I,ij}D_{ij}^I\rho_{ij}^I+F[n]\qquad\text{(wrong)}.
\end{equation}
Treat $\phi_k$ and $\phi_k^*$ as independent and vary one $\phi_k^*$. Equations \eqref{eq:rho} and \eqref{eq:n} give
\begin{equation}\label{eq:var}
\delta\rho_{ij}^I=f_k\langle\delta\phi_k|\beta_i^I\rangle\langle\beta_j^I|\phi_k\rangle,\qquad
\delta n=f_k\,\delta\phi_k^*\,\phi_k+\sum_{I,ij}Q_{ij}^I\,\delta\rho_{ij}^I ,
\end{equation}
and $\delta F=\int V_{\rm eff}\,\delta n\,\mathrm d^3r$. The coefficients $D$ depend on $n$ through $V_H$ and $V_{xc}$. Since the Coulomb kernel is symmetric, their variation contributes $\sum\rho_{ij}^I\,\delta D_{ij}^I=\int W\delta n\,\mathrm d^3r$, with
\begin{equation}\label{eq:W}
W(\mathbf r)=\int\frac{n_{\rm aug}(\mathbf r')}{|\mathbf r-\mathbf r'|}\,\mathrm d^3r'+e_{xc}''\bigl(n(\mathbf r)\bigr)\,n_{\rm aug}(\mathbf r).
\end{equation}
The whole variation is therefore
\begin{equation}
\delta E^\times=f_k\langle\delta\phi_k|T|\phi_k\rangle+\sum_{I,ij}D_{ij}^I\,\delta\rho_{ij}^I+\int(V_{\rm eff}+W)\,\delta n\,\mathrm d^3r .
\end{equation}
Inserting \eqref{eq:var} brings it to the form $f_k\langle\delta\phi_k|H^\times|\phi_k\rangle$, where
\begin{equation}\label{eq:Hx}
H^\times=T+V_{\rm eff}+W+\sum_{I,ij}D_{ij}^{\times I}|\beta_i^I\rangle\langle\beta_j^I|\qquad\text{(wrong)},
\end{equation}
\begin{equation}\label{eq:Dx}
D_{ij}^{\times I}=D_{ij}^{0,I}+2d_{ij}^I+w_{ij}^I,\qquad w_{ij}^I=\int W Q_{ij}^I\,\mathrm d^3r\qquad\text{(wrong)}.
\end{equation}

\subsection*{The symptom}

A constant $c$ added to $V_{\rm loc}$ exerts no force. It has to raise the energy of $N$ electrons by $cN$, raise every level by $c$ and leave the orbitals unchanged.

Make this shift at fixed orbitals. Then $n$ and $W$ stay the same, $F$ rises by $cN$, and \eqref{eq:D} gives $d_{ij}^I\to d_{ij}^I+cq_{ij}^I$. With the augmentation charge $N_{\rm aug}=\sum q_{ij}^I\rho_{ij}^I$, the attempt yields
\begin{equation}\label{eq:sym}
E^\times\to E^\times+c\,(N+N_{\rm aug}),\qquad H^\times\to H^\times+cS+c\,(S-1).
\end{equation}
The energy responds as though the system held $N+N_{\rm aug}$ electrons. The expectation value of $H^\times$ in $\phi_k$ moves by $c\,[1+\langle\phi_k|S-1|\phi_k\rangle]$, so the spacing of two orbitals with different augmentation charges depends on the zero of the potential.

The attempt also contradicts its own premise: it starts from a Hamiltonian containing $D$ and returns one containing $D^\times$. Holding $D$ fixed during the variation is no cure. That removes $W$ and $w$, but the factor 2 in \eqref{eq:Dx} and the shifts \eqref{eq:sym} remain.

\subsection*{The faulty line}

The fault is in \eqref{eq:Ex}; the steps after it differentiate that functional correctly. Subtracting \eqref{eq:E} and using \eqref{eq:n} and \eqref{eq:D} gives
\begin{equation}\label{eq:err}
E^\times-E=\sum_{I,ij}\rho_{ij}^I d_{ij}^I=\int V_{\rm eff}\,n_{\rm aug}\,\mathrm d^3r .
\end{equation}
The functional $F$ is evaluated with the full density and already contains the energy of the augmentation charge. The term \eqref{eq:err} counts the interaction of that charge with $V_{\rm loc}$ a second time and adds $\int V_{xc}n_{\rm aug}\,\mathrm d^3r$. It also replaces the Hartree energy by
\begin{equation}
E_H+(n|n_{\rm aug})=\tfrac12(\tilde n|\tilde n)+2(\tilde n|n_{\rm aug})+\tfrac32(n_{\rm aug}|n_{\rm aug}),
\end{equation}
which doubles the cross term and triples the self-energy of $n_{\rm aug}$.

\subsection*{The mended derivation}

Start from \eqref{eq:E}. The coefficients $D^0$ are constants, so
\begin{equation}
\delta E=f_k\langle\delta\phi_k|T|\phi_k\rangle+\sum_{I,ij}D_{ij}^{0,I}\,\delta\rho_{ij}^I+\int V_{\rm eff}\,\delta n\,\mathrm d^3r .
\end{equation}
By \eqref{eq:var} the last integral has two parts:
\begin{equation}
\int V_{\rm eff}\,\delta n\,\mathrm d^3r=f_k\langle\delta\phi_k|V_{\rm eff}|\phi_k\rangle+\sum_{I,ij}d_{ij}^I\,\delta\rho_{ij}^I .
\end{equation}
The second part has the form of the bare nonlocal term and combines with it into $D^0+d$. Hence $\delta E=f_k\langle\delta\phi_k|H|\phi_k\rangle$, with the $H$ of \eqref{eq:H} and the $D$ of \eqref{eq:D}. The screening term arises once, from the dependence of $n_{\rm aug}$ on the orbitals.

The constraints \eqref{eq:S} form a Hermitian matrix and are imposed with a Hermitian matrix of multipliers $\Lambda$. Stationarity of $E-\sum_{lk}\Lambda_{lk}(\langle\phi_k|S|\phi_l\rangle-\delta_{lk})$ requires
\begin{equation}\label{eq:lag}
f_kH\phi_k=\sum_l\Lambda_{lk}\,S\phi_l .
\end{equation}
Projection on $\phi_l$ gives $\Lambda_{lk}=f_kH_{lk}$, where $H_{lk}=\langle\phi_l|H|\phi_k\rangle$. Since both $\Lambda$ and $H$ are Hermitian,
\begin{equation}
(f_k-f_l)\,H_{lk}=0 .
\end{equation}
Thus $H$ does not couple orbitals of different occupation. Among orbitals of equal occupation, a unitary transformation preserves the constraints, $T_s$, $\rho$ and $n$, and therefore $E$ and $H$. Choose it to diagonalise $H_{lk}$ in each such set. Then $\Lambda_{lk}=f_k\varepsilon_k\delta_{lk}$, and division of \eqref{eq:lag} by $f_k$ gives $H\phi_k=\varepsilon_kS\phi_k$. This proves the result.

Under the constant shift, $E\to E+cN$ and $D_{ij}^I\to D_{ij}^I+cq_{ij}^I$, so $H\to H+cS$. The orbitals are unchanged and each eigenvalue rises by $c$, as required. The combination $D_{ij}^I-\varepsilon_kq_{ij}^I$, which multiplies the projectors in $H-\varepsilon_kS$, is independent of $c$.

The screened coefficients do enter the eigenvalue sum, in which $V_{\rm eff}$ acts on the smooth density:
\begin{equation}
\sum_kf_k\varepsilon_k=T_s+\int V_{\rm eff}\,\tilde n\,\mathrm d^3r+\sum_{I,ij}D_{ij}^I\rho_{ij}^I
=T_s+\int V_{\rm eff}\,n\,\mathrm d^3r+\sum_{I,ij}D_{ij}^{0,I}\rho_{ij}^I .
\end{equation}
Here $D$ goes with $\tilde n$ and $D^0$ with $n$, whereas \eqref{eq:Ex} pairs $D$ with $n$. Comparison with \eqref{eq:E} gives the energy at a stationary point:
\begin{equation}
E=\sum_kf_k\varepsilon_k-E_H+E_{xc}-\int V_{xc}\,n\,\mathrm d^3r .
\end{equation}

\subsection*{Size of the error: O $2p$ from the atom to MgO}

\textbf{Model.} All shapes and parameters below are assumed, and the numbers are those of this model, not of real MgO. One oxygen site has two $2s$ electrons and $N_p$ electrons spread equally over three $2p$ orbitals, with $N_p=4$ in the atom and an assumed $N_p=6$ in the crystal. The orbitals are prescribed and are the same in both environments, and both functionals are evaluated on them. Define the normalised densities and $p$ functions of width $y$,
\begin{equation}
h_y=\frac{e^{-r^2/y^2}}{\pi^{3/2}y^3},\qquad g_y=\frac{2r^2e^{-r^2/y^2}}{3\pi^{3/2}y^5},\qquad \chi_i^y=\sqrt{3g_y}\,\frac{x_i}{r},
\end{equation}
where $x_i$ is a Cartesian coordinate. The $2s$ orbital is $\sqrt{h_a}$ and the smooth $2p$ orbitals are $\phi_i=\sqrt{1-q}\,\chi_i^a$. The augmentation functions are $Q_{ij}=q\chi_i^b\chi_j^b$, so $q_{ij}=q\delta_{ij}$. The projectors are multiples of $\chi_i^b$, scaled to give $\langle\beta_i|\phi_j\rangle=\delta_{ij}$; by parity they do not overlap the $2s$ orbital. The constraint \eqref{eq:S} then holds, $\rho_{ij}=N_p\delta_{ij}/3$, and
\begin{equation}
n=2h_a+N_p\bigl[(1-q)g_a+qg_b\bigr],\qquad n_{\rm aug}=N_p\,q\,g_b .
\end{equation}
Exchange is local, $V_{xc}=-(3n/\pi)^{1/3}$, and correlation is omitted. The local potential is $V_{\rm loc}=-6\,\mathrm{erf}(r/r_c)/r+V_M$. The assumed values are $q=0.2$, $a=1.0$ bohr, $b=0.5$ bohr and $r_c=0.5$ bohr.

In the atom $V_M=0$. In the crystal the other ions are fixed point charges of assumed value $\pm2$, without projectors, on a rock-salt lattice with an assumed nearest-neighbour distance $\ell=2.1$ \AA. They are represented by a constant $V_M$, their potential at the oxygen site. The zero is chosen so that the site potentials of cation and anion in the point-charge lattice are opposite. With Benson's series for the Madelung constant,
\begin{equation}
V_M=-\frac{2M}{\ell},\qquad M=12\pi\sum_{\mu,\nu=1,3,5,\dots}\mathrm{sech}^2\Bigl(\frac{\pi}{2}\sqrt{\mu^2+\nu^2}\Bigr)=1.7476,
\end{equation}
which gives $V_M=-23.97$ eV.

\textbf{Integrals.} The Fourier transforms of $h_y$ and $g_y$ are $e^{-G^2y^2/4}$ and $(1-G^2y^2/6)\,e^{-G^2y^2/4}$. The Coulomb integral of two spherical densities is $2/\pi$ times the integral of the product of their transforms over $0<G<\infty$. With $\sigma^2=y^2+b^2$,
\begin{equation}
U(y)=(g_b|h_y)=\frac{2}{\sqrt\pi\,\sigma}\Bigl(1-\frac{b^2}{3\sigma^2}\Bigr),\qquad
J(y)=(g_b|g_y)=\frac{2}{3\sqrt\pi\,\sigma}\Bigl(2+\frac{y^2b^2}{\sigma^4}\Bigr).
\end{equation}
The potentials $V_{\rm eff}$ and $W$ are spherical, and $3x_ix_j/r^2$ has the angular average $\delta_{ij}$. Hence $d_{ij}=d\,\delta_{ij}$ and $w_{ij}=w\,\delta_{ij}$. Since $\mathrm{erf}(r/y)/r$ is the Coulomb potential of $h_y$, equation \eqref{eq:D} becomes
\begin{equation}\label{eq:dmodel}
d=q\Bigl\{-6U(r_c)+V_M+2U(a)+N_p\bigl[(1-q)J(a)+qJ(b)\bigr]+\int g_bV_{xc}\,\mathrm d^3r\Bigr\}.
\end{equation}
With $e_{xc}''=V_{xc}/(3n)$, equations \eqref{eq:W}, \eqref{eq:Dx} and \eqref{eq:err} give
\begin{equation}\label{eq:wmodel}
w=N_p\,q^2\Bigl[J(b)+\int\frac{g_b^2\,V_{xc}}{3n}\,\mathrm d^3r\Bigr],\qquad E^\times-E=N_p\,d .
\end{equation}
The two exchange integrals are evaluated by radial quadrature. The table lists the terms of \eqref{eq:dmodel} and the quantities \eqref{eq:wmodel} in eV; $\Delta$ denotes crystal minus atom.

\begin{center}
\begin{tabular}{lrrr}
\hline
Quantity & Atom & Crystal & $\Delta$\\
\hline
Ionic core term of $d$ & $-43.42$ & $-43.42$ & $0$\\
Madelung term of $d$ & $0$ & $-4.79$ & $-4.79$\\
Hartree term of $d$ & $28.12$ & $37.05$ & $8.93$\\
Exchange term of $d$ & $-4.17$ & $-4.54$ & $-0.37$\\
\hline
$D-D^0=d$ (correct) & $-19.47$ & $-15.70$ & $3.77$\\
$w$ & $4.75$ & $7.24$ & $2.48$\\
$D^\times-D^0=2d+w$ (wrong) & $-34.19$ & $-24.17$ & $10.02$\\
$E^\times-E=N_pd$ & $-77.89$ & $-94.21$ & $-16.32$\\
\hline
\end{tabular}
\end{center}

\textbf{The correct change.} The bare $D^0$ is the same in both environments and cancels, leaving $\Delta D_{ij}=\delta_{ij}\,\Delta d$ with $\Delta d=3.77$ eV. The change is positive because the Hartree repulsion of the two added electrons outweighs the Madelung and exchange terms together. It refers to the potential zero stated above, and moves by $qc$ if the crystal potential is shifted by $c$. For the $2p$ expectation value $\varepsilon=\langle\phi_i|H|\phi_i\rangle$ one has $\Delta\varepsilon=(1-q)\int g_a\,\Delta V_{\rm eff}\,\mathrm d^3r+\Delta d$, so the change that is independent of the zero is
\begin{equation}
\Delta(D-\varepsilon q)=q(1-q)\int(g_b-g_a)\,\Delta V_{\rm eff}\,\mathrm d^3r=1.64\ \text{eV}.
\end{equation}

\textbf{The error.} The wrong functional gives $\Delta D^\times=2\Delta d+\Delta w=10.02$ eV. This is $2.66$ times the correct change and too large by $6.25$ eV. The spurious energy does not cancel between the environments either:
\begin{equation}
\Delta(E^\times-E)=6\,d_{\rm crystal}-4\,d_{\rm atom}=-16.3\ \text{eV}
\end{equation}
per oxygen site. With the stated zero, the slip lowers the model crystal relative to the atom by $16.3$ eV.

This error itself depends on the zero, because the ion has $N_{\rm aug}=6q=1.2$. By \eqref{eq:sym}, a shift $c=1$ eV of the crystal potential raises $E^\times$ by $9.2$ eV, where the eight electrons require $8.0$ eV. It raises the $2p$ expectation value of $H^\times$ by $1.2$ eV and the $2s$ value by $1.0$ eV. With $D^0$ in the energy and $D$ in the Hamiltonian, both rise by $c$.